# Inverse-cube tail of a Thomas-Fermi-screened charge in a two-dimensional electron gas: test program

```python
# RESULT UNDER TEST
# A charge Z*e at distance d from an ideal two-dimensional electron gas,
# screened in linear Thomas-Fermi theory, has the in-plane potential tail
#     phi(r) -> Z e (1 + s d) / (kappa s^2 r^3).
# Symbols: s = g m e^2/(kappa hbar^2) screening wavenumber, g = degeneracy,
# kappa = dielectric constant, r = in-plane distance, kf = Fermi wavenumber.
# Potentials below are "reduced": kappa*phi/(Z e), in inverse length.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, j1, k0, ellipkm1, expit

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(16)


def gauss_panels(start, stop, width):
    """Composite Gauss-Legendre nodes and weights."""
    count = int(np.ceil((stop - start) / width))
    edges = np.linspace(start, stop, count + 1)
    half = 0.5 * (edges[1] - edges[0])
    mid = 0.5 * (edges[1:] + edges[:-1])
    nodes = (mid[:, None] + half * GAUSS_X).ravel()
    return nodes, np.tile(half * GAUSS_W, count)


def hankel(spectrum, r, q_top):
    """Inverse transform: integral of q * spectrum(q) * J0(q r)."""
    q, w = gauss_panels(0.0, q_top, min(2.0 / r, q_top / 60))
    return np.sum(w * q * spectrum(q) * j0(q * r))


def potential(r, s, d):
    """Derived positive integral over t, with t = exp(u)."""
    step = 0.1
    t = np.exp(np.arange(-45.0, np.log(60.0 / s), step))
    a = t + d
    return step * np.sum(t * np.exp(-s * t) * a / (r * r + a * a)**1.5)


def tail(r, s, d):
    return (1 + s * d) / (s**2 * r**3)


def deficit_bound(r, s, d):
    y = s * d
    return 1.5 * (6 + 6*y + 3*y**2 + y**3) / ((s * r)**2 * (1 + y))


# --- Real-space integral equation: bare potential plus induced charge ---
def induced_potential(r0, s, d):
    def ring(x):
        gap = ((x - r0) / (x + r0))**2
        return x * potential(x, s, d) * 4 * ellipkm1(gap) / (x + r0)
    total = 0.0
    for low, high in ((0, r0), (r0, 2 * r0), (2 * r0, np.inf)):
        total += quad(ring, low, high, epsabs=1e-10, epsrel=1e-9,
                      limit=200)[0]
    return -s / (2 * np.pi) * total


for d_test in (0.0, 1.0):
    for r_test in (1.0, 5.0):
        bare = 1 / np.hypot(r_test, d_test)
        rebuilt = bare + induced_potential(r_test, 1.0, d_test)
        assert abs(rebuilt - potential(r_test, 1.0, d_test)) < 1e-6

# --- Direct Hankel quadrature against the tail and its error bound ---
for d_test in (0.5, 1.0, 4.0):
    for r_test in (20.0, 60.0, 200.0):
        direct = hankel(lambda q: np.exp(-q * d_test) / (q + 1),
                        r_test, 45 / d_test)
        assert abs(direct / potential(r_test, 1.0, d_test) - 1) < 1e-6
        deficit = 1 - direct / tail(r_test, 1.0, d_test)
        assert 0 < deficit < deficit_bound(r_test, 1.0, d_test)

# --- Two metal planes at +-h remove the |q| cusp: exponential decay ---
h_gate, d_gate = 2.0, 1.0


def gated_spectrum(q):
    return (np.sinh(q * (h_gate - d_gate))
            / (q * np.cosh(q * h_gate) + np.sinh(q * h_gate)))


decay = brentq(lambda p: p * np.cos(p * h_gate) + np.sin(p * h_gate),
               np.pi / (2 * h_gate), np.pi / h_gate)
gated_ratio = (hankel(gated_spectrum, 12.0, 45.0)
               / hankel(gated_spectrum, 8.0, 45.0))
assert abs(gated_ratio / (k0(12 * decay) / k0(8 * decay)) - 1) < 1e-3
cube_ratio = (8.0 / 12.0)**3


# --- Static response of the free gas from its definition (kf = 1) ---
def response_factor(q, kf):
    ratio = np.minimum(2 * kf / q, 1.0)
    return 1 - np.sqrt(1 - ratio**2)


for q_test in (0.4, 1.0, 1.6, 2.5, 4.0):
    pole = -q_test / 2
    if q_test < 2:
        value = quad(lambda x: np.sqrt(max(1 - x * x, 0.0)), -1, 1,
                     weight='cauchy', wvar=pole, limit=400)[0]
    else:
        value = quad(lambda x: np.sqrt(max(1 - x * x, 0.0)) / (x - pole),
                     -1, 1, limit=400)[0]
    from_sum = 2 * value / (np.pi * q_test)
    assert abs(from_sum - response_factor(q_test, 1.0)) < 1e-5


# --- Friedel term: full response minus Thomas-Fermi, by quadrature ---
def friedel_amplitude(r, s, d, kf):
    return s * np.exp(-2 * kf * d) / ((2 * kf + s)**2 * r**2)


def friedel_error(order, s=1.0, d=1.0, kf=0.7):
    r = (order + 0.5) * np.pi / (2 * kf)
    t_top = np.sqrt(40 / d)
    t, w = gauss_panels(0.0, t_top, 1 / (t_top * r))
    q = 2 * kf + t * t
    change = 1 / (q + s * response_factor(q, kf)) - 1 / (q + s)
    numeric = np.sum(w * 2 * t * q * np.exp(-q * d) * change * j0(q * r))
    formula = -friedel_amplitude(r, s, d, kf) * np.sin(2 * kf * r)
    return abs(numeric / formula - 1)


error_near, error_far = friedel_error(56), friedel_error(900)
# The next term is smaller by r^(-1/2): a factor near 4 between the radii.
assert error_far < 0.015 and 2.5 < error_near / error_far < 6

# --- Worked example: rough values in the GaAs/AlGaAs channel regime ---
mass, kappa, degeneracy = 0.067, 13.0, 2
density_cm2, temperature = 5e11, 4.0
setback, well_width, surface_depth = 20.0, 10.0, 100.0    # nm
density = density_cm2 * 1e-14                             # nm^-2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / kappa   # eV nm
hbar2_m = const.hbar**2 / (mass * const.m_e * const.e) * 1e18     # eV nm^2
k_boltz = const.k / const.e                                     # eV/K
s = degeneracy * coulomb / hbar2_m
kf = np.sqrt(4 * np.pi * density / degeneracy)
fermi = hbar2_m * kf**2 / 2
r_ref = 200.0
q_top = 3.0
ideal = potential(r_ref, s, setback)
direct = hankel(lambda q: np.exp(-q * setback) / (q + s), r_ref, q_top)
assert abs(direct / ideal - 1) < 1e-7


def screening_charge(low, high):
    return s * quad(lambda r: r * potential(r, s, setback), low, high,
                    epsabs=1e-10, epsrel=1e-9, limit=200)[0]


outside = screening_charge(r_ref, np.inf)
whole = screening_charge(0, r_ref) + outside
outside_law = (1 + s * setback) / (s * r_ref)
assert abs(whole - 1) < 1e-6
far_radius = 20 * r_ref
far_law = (1 + s * setback) / (s * far_radius)
assert abs(screening_charge(far_radius, np.inf) / far_law - 1) < 1e-3

# --- Thermal damping of the Friedel term ---
thermal = k_boltz * temperature
damping_length = hbar2_m * kf / (2 * np.pi * thermal)
x_damp = r_ref / damping_length
damping = x_damp / np.sinh(x_damp)
energy, w = gauss_panels(fermi - 35 * thermal, fermi + 35 * thermal,
                         thermal / 4)
occupied = expit((fermi - energy) / thermal)
k_energy = np.sqrt(2 * energy / hbar2_m)
average = np.sum(w * occupied * (1 - occupied) / thermal
                 * np.exp(2j * k_energy * r_ref))
assert abs(abs(average) / damping - 1) < 0.01
friedel_share = (friedel_amplitude(r_ref, s, setback, kf)
                 / tail(r_ref, s, setback))


def crossover(d):
    """Radius where the T = 0 Friedel amplitude equals the cube tail."""
    return brentq(lambda r: friedel_amplitude(r, s, d, kf)
                  / tail(r, s, d) - 1, 1e-2, 1e9)


# --- Warm gas: screening wavenumber from the compressibility ---
def warm_factor(kelvin):
    return -np.expm1(-fermi / (k_boltz * kelvin))


kt = k_boltz * 77
mu = kt * np.log(np.expm1(fermi / kt))


def filling(level):
    return quad(lambda e: expit((level - e) / kt), 0, fermi + 45 * kt,
                epsabs=1e-13, epsrel=1e-11, limit=200)[0]


assert abs(filling(mu) / fermi - 1) < 1e-7
slope = (filling(mu + 1e-4) - filling(mu - 1e-4)) / 2e-4
assert abs(slope - warm_factor(77)) < 1e-5


def tail_ratio(s_new):
    return tail(1.0, s_new, setback) / tail(1.0, s, setback)


# --- Exchange (without correlation) in the compressibility ---
# Zero thickness. The tail ratio is that of the electrostatic potential;
# the energy of an electron also contains the induced exchange potential,
# and its tail changes much less.
bohr = hbar2_m / coulomb
r_s = 1 / (np.sqrt(np.pi * density) * bohr)
cut = 200.0
hole = quad(lambda x: (j1(x) / x)**2, 1e-12, cut, limit=1000)[0]
hole += 1 / (2 * np.pi * cut**2)     # averaged remainder beyond the cut


def exchange_density(n):
    return -n * 2 * np.pi * n / np.sqrt(2 * np.pi * n) * hole


n0 = density * bohr**2
dn = 1e-3 * n0
curvature = (exchange_density(n0 + dn) - 2 * exchange_density(n0)
             + exchange_density(n0 - dn)) / dn**2
exchange_share = np.sqrt(2) * r_s / np.pi
assert abs(-curvature / np.pi / exchange_share - 1) < 1e-4
s_exchange = s / (1 - exchange_share)

# --- Finite well width, lowest state of a hard-wall well ---
# The potential is averaged over the electron density across the well.
z_unit, z_weight = np.polynomial.legendre.leggauss(30)
z = 0.5 * well_width * z_unit
cloud = z_weight * np.cos(np.pi * z / well_width)**2
cloud /= cloud.sum()
distance = np.abs(z[:, None] - z[None, :])


def thick_spectrum(q):
    pair = np.array([cloud @ np.exp(-qi * distance) @ cloud for qi in q])
    source = np.exp(-np.outer(q, setback + z)) @ cloud
    return source / (q + s * pair)


thick = hankel(thick_spectrum, r_ref, q_top)
subband_gap = 1.5 * hbar2_m * (np.pi / well_width)**2


# --- Surface or gate at surface_depth; image strength gamma ---
# A free surface is a bare dielectric boundary here. The change at r_ref
# is not that of the far tail: for a donor between the gas and the surface
# the far tail is much weaker than the ideal one.
def with_surface(gamma, same_side):
    def spectrum(q):
        image = gamma * np.exp(-2 * q * surface_depth)
        shift = setback if same_side else -setback
        source = np.exp(-q * setback) + image * np.exp(q * shift)
        return source / (q + s * (1 + image))
    return hankel(spectrum, r_ref, q_top)


vacuum = (kappa - 1) / (kappa + 1)


def change(value):
    return 100 * (value / ideal - 1)


print(f"effective mass = {mass} m_e, kappa = {kappa}, g = {degeneracy}")
print(f"density = {density_cm2:.1e} cm^-2, temperature = {temperature} K")
print(f"setback d = {setback} nm, Z = 1")
print(f"e^2/kappa = {coulomb:.5f} eV nm")
print(f"hbar^2/m = {hbar2_m:.4f} eV nm^2")
print(f"screening wavenumber s = {s:.5f} nm^-1")
print(f"screening length 1/s = {1/s:.3f} nm, s*d = {s*setback:.3f}")
print(f"Fermi wavenumber = {kf:.4f} nm^-1")
print(f"Fermi energy = {1e3*fermi:.2f} meV")
print(f"tail coefficient (1+sd)/s^2 = {tail(1, s, setback):.2f} nm^2")
print(f"same for d = 0: {tail(1, s, 0):.2f} nm^2")
print("r (nm): energy, tail (micro-eV); deficit, bound (%)")
for r in (50.0, 100.0, 200.0, 400.0, 800.0):
    full, law = potential(r, s, setback), tail(r, s, setback)
    print(f"  {r:.0f}: {1e6*coulomb*full:.4f}, {1e6*coulomb*law:.4f}; "
          f"{100*(1-full/law):.2f}, {100*deficit_bound(r, s, setback):.2f}")
print("charge in the plane, s*r: potential/tail")
for sr in (5.0, 10.0, 20.0, 50.0):
    print(f"  {sr:.0f}: {potential(sr, 1.0, 0.0)/tail(sr, 1.0, 0.0):.4f}")
bare = coulomb / np.hypot(r_ref, setback)
print(f"unscreened energy at 200 nm = {1e6*bare:.1f} micro-eV")
print(f"total screening charge / (-Ze) = {whole:.6f}")
print(f"share beyond 200 nm = {100*outside:.2f} %")
print(f"share by leading law = {100*outside_law:.2f} %")
print("two-gate test, s = 1, h = 2, d = 1 (units of 1/s):")
print(f"  decay rate p = {decay:.4f} s")
print(f"  phi(12)/phi(8) = {gated_ratio:.5f}; cube law {cube_ratio:.5f}")
print("NEGLECTED EFFECTS")
peak = coulomb * potential(0.0, s, setback)
print(f"peak energy at r = 0: {1e3*peak:.3f} meV")
print(f"peak / Fermi energy = {peak/fermi:.4f}")
print(f"Friedel/tail at 200 nm, T = 0: {100*friedel_share:.3f} %")
print(f"thermal factor at 200 nm, 4 K: {damping:.4f}")
print(f"thermal damping length at 4 K = {damping_length:.1f} nm")
print(f"T = 0 crossover, d = 20 nm: {crossover(setback)/1e3:.1f} micrometre")
print(f"T = 0 crossover formula, d = 0: {crossover(0.0):.1f} nm")
print(f"well width {well_width} nm: change {change(thick):.1f} % at 200 nm")
print(f"subband gap, hard walls = {1e3*subband_gap:.0f} meV")
print(f"surface or gate {surface_depth:.0f} nm away, change at 200 nm:")
print(f"  free surface, donor on far side: "
      f"{change(with_surface(vacuum, False)):.1f} %")
print(f"  metal gate, donor on far side: "
      f"{change(with_surface(-1.0, False)):.1f} %")
print(f"  free surface, donor on same side: "
      f"{change(with_surface(vacuum, True)):.1f} %")
for kelvin in (4, 77, 300):
    factor = warm_factor(kelvin)
    print(f"{kelvin} K: s(T)/s = {factor:.4f}, "
          f"tail ratio = {tail_ratio(s*factor):.3f}")
print(f"r_s = {r_s:.3f}")
print(f"exchange only: s ratio = {s_exchange/s:.3f}, "
      f"tail ratio = {tail_ratio(s_exchange):.3f}")
print("verified")
```

It prints:

```
effective mass = 0.067 m_e, kappa = 13.0, g = 2
density = 5.0e+11 cm^-2, temperature = 4.0 K
setback d = 20.0 nm, Z = 1
e^2/kappa = 0.11077 eV nm
hbar^2/m = 1.1373 eV nm^2
screening wavenumber s = 0.19479 nm^-1
screening length 1/s = 5.134 nm, s*d = 3.896
Fermi wavenumber = 0.1772 nm^-1
Fermi energy = 17.86 meV
tail coefficient (1+sd)/s^2 = 129.03 nm^2
same for d = 0: 26.36 nm^2
r (nm): energy, tail (micro-eV); deficit, bound (%)
  50: 79.7695, 114.3395; 30.23, 43.29
  100: 12.9025, 14.2924; 9.73, 10.82
  200: 1.7396, 1.7866; 2.63, 2.71
  400: 0.2218, 0.2233; 0.67, 0.68
  800: 0.0279, 0.0279; 0.17, 0.17
charge in the plane, s*r: potential/tail
  5: 0.7899
  10: 0.9259
  20: 0.9788
  50: 0.9964
unscreened energy at 200 nm = 551.1 micro-eV
total screening charge / (-Ze) = 1.000000
share beyond 200 nm = 12.46 %
share by leading law = 12.57 %
two-gate test, s = 1, h = 2, d = 1 (units of 1/s):
  decay rate p = 1.1445 s
  phi(12)/phi(8) = 0.00843; cube law 0.29630
NEGLECTED EFFECTS
peak energy at r = 0: 0.986 meV
peak / Fermi energy = 0.0552
Friedel/tail at 200 nm, T = 0: 0.083 %
thermal factor at 200 nm, 4 K: 0.5081
thermal damping length at 4 K = 93.1 nm
T = 0 crossover, d = 20 nm: 239.8 micrometre
T = 0 crossover formula, d = 0: 40.8 nm
well width 10.0 nm: change -7.6 % at 200 nm
subband gap, hard walls = 168 meV
surface or gate 100 nm away, change at 200 nm:
  free surface, donor on far side: 2.4 %
  metal gate, donor on far side: -8.7 %
  free surface, donor on same side: 16.9 %
4 K: s(T)/s = 1.0000, tail ratio = 1.000
77 K: s(T)/s = 0.9323, tail ratio = 1.089
300 K: s(T)/s = 0.4989, tail ratio = 2.415
r_s = 0.777
exchange only: s ratio = 1.538, tail ratio = 0.604
verified
```
